Depolarisation ratios from the three rotational invariants

Premises and conventions

Molecules scatter weak light independently, in the electric-dipole approximation. They are randomly oriented and do not turn during a scattering event. A Raman transition has a complex 3×3 tensor α, and the intensity is proportional to ⟨|s·α·e|²⟩. Here e and s are the real unit polarisation vectors of the incident and the detected light, and ⟨ ⟩ averages over orientations. The first index of α belongs to the scattered photon.

Molecular axes are x, y, z; laboratory axes are X, Y, Z. The laser travels along Y and is polarised along Z. Light is detected at 90°, along X, with the analyser along Z (intensity I∥) or along Y (intensity I⊥). The depolarisation ratio is ρ = I⊥/I∥.

Distinct final states add in intensity. For a degenerate final level, each invariant below is summed over the components of that level.

Problem 1. The three invariants

Split α into isotropic, antisymmetric and traceless symmetric parts. Show that their squared norms Σ₀, Σ₁, Σ₂ do not change under rotation. Express |Tr α|², ∑ α_ij α_ij* and ∑ α_ij α_ji* through them.

Solution. With 𝟙 the unit matrix, α = α⁽⁰⁾ + α⁽¹⁾ + α⁽²⁾, where

α⁽⁰⁾ = (Tr α/3) 𝟙,
α⁽¹⁾ = (α − αᵀ)/2,
α⁽²⁾ = (α + αᵀ)/2 − α⁽⁰⁾.

Define Σ_J = Tr(α⁽ᴶ⁾ α⁽ᴶ⁾†) for J = 0, 1, 2. In components, with sums over the pairs ij = xy, yz, zx,

Σ₀ = (1/3) |α_xx + α_yy + α_zz|²,
Σ₁ = (1/2) ∑ |α_ij − α_ji|²,
Σ₂ = (1/2) ∑ |α_ij + α_ji|² + (1/3) ∑ |α_ii − α_jj|².   (1)

A rotation R sends α to RαRᵀ. This keeps the trace and commutes with transposition, so each part turns into the corresponding part of the rotated tensor. R is real and orthogonal, so each norm is kept.

The three parts are mutually orthogonal: a symmetric tensor contracted with an antisymmetric one gives zero, and so does 𝟙 contracted with a traceless one. Transposition reverses the sign of α⁽¹⁾ and leaves the other parts alone. Summing over all i and j,

|Tr α|² = 3Σ₀,
∑ α_ij α_ij* = Σ₀ + Σ₁ + Σ₂,
∑ α_ij α_ji* = Σ₀ − Σ₁ + Σ₂.   (2)

Problem 2. The orientational average

Find ⟨|s·α·e|²⟩ for a given c = s·e.

Solution. In the molecular frame α is fixed, and the pair s, e rotates rigidly through all orientations. Then

⟨|s·α·e|²⟩ = ∑ ⟨s_i e_j s_k e_l⟩ α_ij α_kl*.

The average is an isotropic tensor of rank four, hence a combination of the three products of Kronecker deltas:

⟨s_i e_j s_k e_l⟩ = K₁ δ_ij δ_kl + K₂ δ_ik δ_jl + K₃ δ_il δ_jk.

Contract with each product in turn, using s·s = e·e = 1:

c² = 9K₁ + 3K₂ + 3K₃,
1 = 3K₁ + 9K₂ + 3K₃,
c² = 3K₁ + 3K₂ + 9K₃.

The solution is K₁ = K₃ = (3c² − 1)/30 and K₂ = (4 − 2c²)/30. The coefficients K₁, K₂, K₃ multiply the three expressions of (2), in that order. Collecting terms,

⟨|s·α·e|²⟩ = [10c² Σ₀ + 5(1 − c²) Σ₁ + (3 + c²) Σ₂]/30.   (3)

Problem 3. The depolarisation ratio

Find ρ. Evaluate it for each pure kind of tensor, and find the condition for ρ > 3/4.

Solution. The analyser along Z has c = 1; the analyser along Y has c = 0. With a common constant of proportionality,

I∥ ∝ (10Σ₀ + 4Σ₂)/30,
I⊥ ∝ (5Σ₁ + 3Σ₂)/30.

Therefore

ρ = (5Σ₁ + 3Σ₂)/(10Σ₀ + 4Σ₂).   (4)

Isotropic tensor (Σ₁ = Σ₂ = 0): ρ = 0.
Traceless symmetric tensor (Σ₀ = Σ₁ = 0): ρ = 3/4.
Antisymmetric tensor (Σ₀ = Σ₂ = 0): I∥ = 0 and I⊥ > 0, so ρ = ∞.

Subtracting 3/4 from (4),

ρ − 3/4 = 5(2Σ₁ − 3Σ₀)/(20Σ₀ + 8Σ₂).

So ρ > 3/4 is equivalent to Σ₁ > 3Σ₀/2. A symmetric tensor has 0 ≤ ρ ≤ 3/4, and a ratio above 3/4 proves that an antisymmetric part is present.

Problem 4. A totally symmetric mode on resonance

The electronic ground state is nondegenerate and totally symmetric. The laser is resonant with one dipole-allowed state whose d real components, labelled p, span a real irreducible representation of the point group. The components share one potential and are not coupled by vibrations. One harmonic mode is active, with the same quantum ħω in both electronic states. Find ρ for the transition 0 → n of a totally symmetric mode, with transition moments independent of the coordinate (Condon approximation).

Solution. Take Born–Oppenheimer states and keep the resonant term of the Kramers–Heisenberg–Dirac formula:

α_ij = ∑_p ∑_v ⟨n|m_pi|v⟩⟨v|m_pj|0⟩/D_v,
D_v = E₀ + vħω − E_L − iΓ.   (5)

Here m_p is the real transition dipole vector to component p, E₀ the 0–0 energy, E_L the laser photon energy and Γ the half width of each intermediate level. Labels containing v refer to vibrational levels of the excited state; the others refer to the ground state.

With constant m_p the tensor factorises:

α = F_n(E_L) ∑_p m_p m_pᵀ,
F_n(E_L) = ∑_v ⟨n|v⟩⟨v|0⟩/D_v.   (6)

A symmetry operation mixes the vectors m_p by the representation matrix of the excited state, and it preserves their scalar products. The real symmetric matrix m_p·m_q therefore commutes with every representation matrix. By Schur's lemma it equals m² δ_pq. The d vectors are orthogonal and have a common length m, so d ≤ 3. With axes chosen along them,

d = 1: α = m²F_n diag(0, 0, 1),
d = 2: α = m²F_n diag(1, 1, 0),
d = 3: α = m²F_n diag(1, 1, 1).

In units of m⁴|F_n|², the first two lines of (2) give Σ₀ = d²/3 and Σ₀ + Σ₁ + Σ₂ = d. The tensor is symmetric, so Σ₁ = 0 and Σ₂ = d − d²/3. Insert these in (4):

ρ = (3d − d²)/(2d² + 4d) = (3 − d)/(2d + 4).   (7)

Thus ρ = 1/3, 1/8 and 0 for a singly, doubly and triply degenerate resonant state. F_n cancels. Under these premises ρ is independent of the laser energy, the width and the overtone number n.

Problem 5. Final states that are not totally symmetric

The initial state is totally symmetric, and both the Hamiltonian and the damping have the symmetry of the point group. Find ρ when the final state is not totally symmetric. Specialise to the tetrahedral group Td.

Solution. By the selection rule for matrix elements, a part of α vanishes unless it contains the symmetry species of the final state. The trace is totally symmetric, so Σ₀ = 0, and (4) becomes

ρ = 3/4 + 5Σ₁/(4Σ₂).   (8)

In Td the antisymmetric part transforms like the three rotations, as T₁. The traceless symmetric part transforms like the five traceless quadratic forms: 2z² − x² − y² and x² − y² span E, and xy, yz, zx span T₂. A line to an E or T₂ level therefore has Σ₁ = 0 and ρ = 3/4. A line to a T₁ level has Σ₂ = 0 and ρ = ∞.

Problem 6. How resonance produces an antisymmetric part

Take a nondegenerate excited state and a mode that is not totally symmetric, with the same harmonic potential in both states. Its dimensionless coordinate Q has ⟨1|Q|0⟩ = 1/√2. Let the transition moment have the components (m, λQ, 0), with m and λ real. Find ρ for the fundamental from (5).

Solution. Two paths lead from 0 to 1. The first absorbs along x into v = 0 and emits along y. The second absorbs along y into v = 1 and emits along x. They give

α_yx = mλ/(√2 D₀),
α_xy = mλ/(√2 D₁).

All other elements vanish. Let ε = E₀ + ħω/2 − E_L. Then D₁ − D₀ = ħω and D₁ + D₀ = 2(ε − iΓ). From (1),

Σ₁/Σ₂ = |D₁ − D₀|²/|D₁ + D₀|² = (ħω)²/[4(ε² + Γ²)].

By (8),

ρ = 3/4 + 5(ħω)²/[16(ε² + Γ²)].   (9)

The ratio peaks midway between the 0–0 and 0–1 resonances. There D₁ → −D₀ as Γ → 0, the tensor becomes antisymmetric, and ρ → ∞. For |ε| ≫ ħω the two denominators approach each other and ρ → 3/4.

Problem 7. A split triply degenerate state

Return to Problem 4 with d = 3. A static axial perturbation raises the z component by Δ and leaves the moments, the width and the shape of the potential unchanged. Its axis is fixed in the molecule and so is randomly oriented. Find ρ and its limits.

Solution. Each component contributes its own term to (5):

α = m² diag(f, f, g),
f = F_n(E_L), g = F_n(E_L − Δ).

From (1), Σ₀ = m⁴|2f + g|²/3, Σ₁ = 0 and Σ₂ = 2m⁴|f − g|²/3. Hence

ρ = 3|f − g|²/(5|2f + g|² + 4|f − g|²).   (10)

Let Δ → ∞ with the laser held on the x, y pair. Then g → 0 and ρ → 1/8. If the laser follows the z component instead, f → 0 and ρ → 1/3. At Δ = 0, f = g and ρ = 0. All three values of (7) are recovered.

For small Δ, f − g = Δ dF_n/dE_L and 2f + g = 3F_n to leading order. Where F_n ≠ 0, the leading term is

ρ = (Δ²/15) |(dF_n/dE_L)/F_n|².   (11)

Depolarisation starts in second order in the splitting.

Problem 8. The ν₁ line of MnO₄⁻ on resonance with ¹T₂

Model MnO₄⁻ as a regular tetrahedron (Td) with a ¹A₁ ground state, a resonant ¹T₂ state and a breathing mode ν₁ of species a₁.

(a) Find ρ for ν₁ and its overtones.

(b) Under the premises of Problem 4, find F₁ when the excited-state minimum lies at Q = √(2S), where S is the Huang–Rhys factor. Express energies as wavenumbers and take the assumed model parameters E₀ = 18000 cm⁻¹, ħω = 800 cm⁻¹, Γ = 400 cm⁻¹ and S = 2. Evaluate ρ of the fundamental at E_L = 18000, 19600 and 21200 cm⁻¹, without splitting and with assumed axial splittings Δ = 100, 400 and 1600 cm⁻¹.

Solution. (a) The components of T₂ transform as x, y, z, so d = 3 and α = m²F_n 𝟙. The invariants are Σ₀ = 3m⁴|F_n|² and Σ₁ = Σ₂ = 0. Hence ρ = 0.

Each component taken alone would give 1/3. But all three lead to the same final state, so their amplitudes add:

s·α·e = F_n ∑_p (s·m_p)(m_p·e) = m²F_n s·e.

With a crossed analyser this vanishes for every orientation of the ion.

The result also follows from the symmetry premises of Problem 5, without the Condon approximation. The initial and final states are both A₁, so α = RαRᵀ for every operation R of Td. The twofold rotations about x, y and z reverse the sign of each off-diagonal element, which must therefore vanish. A threefold rotation permutes the axes and makes the diagonal elements equal. Again α is a multiple of 𝟙.

(b) The lowering operators a of the ground state and a′ of the excited state obey a = a′ + √S. From a|0⟩ = 0 it follows that a′|0⟩ = −√S |0⟩. This is a coherent state of the excited-state oscillator, so

⟨v|0⟩ = exp(−S/2) (−√S)^v/√(v!).

Next,

⟨1|v⟩ = ⟨0|a|v⟩ = √v ⟨0|v−1⟩ + √S ⟨0|v⟩ = ⟨0|v⟩ (S − v)/√S.

Insert both in (6):

F₁(E_L) = exp(−S) ∑_v S^v (S − v)/(v! √S D_v).   (12)

Carry the sum to v = 30 and use (10). The second column below is the dimensionless strength |ħωF₁|² of the unsplit model, for which ⟨|α_ZZ|²⟩ = m⁴|F₁|². E_L and Δ are in cm⁻¹.

E_L | strength | ρ, Δ = 0 | ρ, Δ = 100 | ρ, Δ = 400 | ρ, Δ = 1600
18000 | 0.203 | 0 | 0.0027 | 0.033 | 0.10
19600 | 0.196 | 0 | 3.4 × 10⁻⁴ | 0.0085 | 0.20
21200 | 0.114 | 0 | 0.0016 | 0.0098 | 0.15

In the split model ρ depends on the laser energy, because f and g sample the profile (12) at different points. At the smallest splitting ρ is below 1/100 at all three energies, and its value in the first row is 7.8 times that in the second.

In the tetrahedral model of MnO₄⁻ the strength of ν₁ varies across the ¹T₂ resonance while the tensor stays isotropic. The fundamental and its overtones have ρ = 0 at every laser energy at which they scatter.